# Can identical reactive-sputtering targets under one pressure settle at different coverages?: a program that tests the result

```python
"""
Result under test: two identical targets with equal ion currents and one common
reactive pressure cannot settle at different coverages when chemisorption and
sputtering alone set the coverage. Unequal currents or pressures can permit it.

Symbols: target, collector = compound fractions of the surfaces (0 to 1);
p = O2 pressure (mTorr); ION = ions/(cm2 s); PHI = O2 molecules/(cm2 s mTorr);
YM, YC = sputter yields of metal and compound; ALPHA = sticking probability;
SITES = metal sites/cm2; uptake = O2 consumed by one target and its collector.
CeO2 needs one O2 molecule per metal site. Flows are in sccm (0 C, 1 atm).
The input parameters are rough typical values for Ce sputtered in Ar/O2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq, minimize_scalar, root

TEMP = 300.0
MTORR = 1e-3 * const.torr
KT = const.k * TEMP
SCCM = const.atm * 1e-6 / (const.k * 273.15) / 60
LPS = 1e-3 * MTORR / KT / SCCM       # sccm per mTorr for 1 L/s
MASS_O2 = 31.998 * const.atomic_mass
PHI = 1e-4 * MTORR / np.sqrt(2 * np.pi * MASS_O2 * KT)

J_MA = 10.0
ION = J_MA * 1e-3 / const.e
YM, YC, ALPHA, SITES = 0.7, 0.05, 0.3, 8e14
AREA_T, AREA_C = 100.0, 1500.0
PUMP_LPS, VOLUME_L = 50.0, 25.0      # per target
PUMP, VOLUME = PUMP_LPS * LPS, VOLUME_L * LPS
FLOW = 6.0                           # total O2 flow
EQUAL_AREAS = np.array([AREA_C, AREA_C])
EQUAL_INLETS = np.array([FLOW / 2, FLOW / 2])


def surfaces(target, collector, p, areas):
    """Time derivatives of the coverages, and O2 uptake in sccm."""
    stick = ALPHA * PHI * p
    d_target = (stick * (1 - target) - ION * YC * target) / SITES
    compound = ION * YC * target * AREA_T / areas
    metal = ION * YM * (1 - target) * AREA_T / areas
    d_coll = ((stick + compound) * (1 - collector) - metal * collector) / SITES
    uptake = stick * ((1 - target) * AREA_T + (1 - collector) * areas) / SCCM
    return d_target, d_coll, uptake


def rates(y, inlets, areas=EQUAL_AREAS, conductance=None):
    """Full model: one common pressure, or two zones joined by a conductance."""
    p = y[4:]
    d_target, d_coll, uptake = surfaces(y[:2], y[2:4], p, areas)
    net = inlets - PUMP * p - uptake
    if conductance is None:
        dp = np.array([net.sum() / (2 * VOLUME)])
    else:
        exchange = conductance * (p[0] - p[1])
        dp = (net + np.array([-exchange, exchange])) / VOLUME
    return np.concatenate([d_target, d_coll, dp])


def steady(p):
    """Steady target and collector coverage at a given pressure."""
    stick = ALPHA * PHI * p
    target = stick / (stick + ION * YC)
    gain = stick + ION * YC * target * AREA_T / AREA_C
    loss = ION * YM * (1 - target) * AREA_T / AREA_C
    return target, gain / (gain + loss)


def getter(p):
    """Steady O2 uptake from oxygen conservation in the growing film."""
    target, collector = steady(p)
    metal_atoms = ION * AREA_T * (YM * (1 - target) + YC * target)
    return collector * metal_atoms / SCCM


def settle(start, inlets, conductance, duration=300.0):
    sol = solve_ivp(lambda t, y: rates(y, inlets, EQUAL_AREAS, conductance),
                    (0, duration), start, method="BDF", rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[:, -1]


def jacobian(function, y):
    columns = []
    for i in range(len(y)):
        step = np.zeros(len(y))
        step[i] = 1e-6
        columns.append((function(y + step) - function(y - step)) / 2e-6)
    return np.array(columns).T


# Oxygen conservation against the direct sum of surface uptakes.
for p in (0.003, 0.03, 0.3, 3.0):
    d_target, d_coll, direct = surfaces(*steady(p), p, AREA_C)
    assert abs(d_target) < 1e-9 and abs(d_coll) < 1e-9
    assert abs(direct / getter(p) - 1) < 1e-8

# Steady pressures at the chosen flow.
grid = np.logspace(-3.5, 1, 4000)
balance = lambda p: 2 * (PUMP * p + getter(p)) - FLOW
values = balance(grid)
crossings = np.where(values[:-1] * values[1:] < 0)[0]
pressures = [brentq(balance, grid[i], grid[i + 1], xtol=1e-14) for i in crossings]
assert len(pressures) == 3
p_low, p_mid, p_high = pressures

# Search the full common-pressure equations for any unequal steady state.
rng = np.random.default_rng(4)


def log_pressure_rates(x):
    y = x.copy()
    y[4] = np.exp(np.clip(x[4], -20, 5))
    return rates(y, EQUAL_INLETS)


found, hits, largest_gap = set(), 0, 0.0
for _ in range(100):
    guess = np.append(rng.random(4), np.log(5e-3) + rng.random() * np.log(400))
    trial = root(log_pressure_rates, guess, tol=1e-12)
    if np.max(np.abs(log_pressure_rates(trial.x))) < 1e-7:
        hits += 1
        largest_gap = max(largest_gap, abs(trial.x[0] - trial.x[1]))
        distance = np.abs(np.exp(trial.x[4]) / np.array(pressures) - 1)
        assert distance.min() < 1e-4
        found.add(int(distance.argmin()))
assert found == {0, 1, 2} and largest_gap < 1e-6

# Decay of a difference under modulated flow and with unequal collectors.
unequal_areas = np.array([1500.0, 600.0])
times = np.linspace(0, 0.8, 4001)
ramp = solve_ivp(
    lambda t, y: rates(y, EQUAL_INLETS * (1 + 0.4 * np.sin(4 * np.pi * t)),
                       unequal_areas),
    (0, 0.8), [0.9, 0.1, 0.5, 0.5, 0.02], method="Radau",
    t_eval=times, rtol=1e-9, atol=1e-12)
assert ramp.success
gap_run = ramp.y[0, -1] - ramp.y[1, -1]
exponent = simpson((ALPHA * PHI * ramp.y[4] + ION * YC) / SITES, x=times)
gap_law = 0.8 * np.exp(-exponent)
assert abs(gap_run / gap_law - 1) < 1e-3
assert np.all(np.diff(ramp.y[0] - ramp.y[1]) < 0)

# The unstable middle state moves both targets together.
t_mid, c_mid = steady(p_mid)
middle = np.array([t_mid, t_mid, c_mid, c_mid, p_mid])
eigenvalues, vectors = np.linalg.eig(
    jacobian(lambda y: rates(y, EQUAL_INLETS), middle))
unstable = np.where(eigenvalues.real > 1e-6)[0]
assert len(unstable) == 1
mode = vectors[:, unstable[0]].real
assert abs(mode[0] / mode[1] - 1) < 1e-4
growth = eigenvalues[unstable[0]].real
difference_rate = -(ALPHA * PHI * p_mid + ION * YC) / SITES
assert np.min(np.abs(eigenvalues - difference_rate)) < 1e-4

# Parallel targets: total current fixed, each current proportional to exp(-k*target).
p_half = ION * YC / (ALPHA * PHI)


def parallel_targets(k):
    def change(t, target):
        weight = np.exp(-k * target)
        ions = 2 * ION * weight / weight.sum()
        return (ALPHA * PHI * p_half * (1 - target) - ions * YC * target) / SITES
    end = solve_ivp(change, (0, 200), [0.51, 0.49], method="BDF",
                    rtol=1e-9, atol=1e-12).y[:, -1]
    return end, np.exp(-k * (end[1] - end[0]))


gap_38 = np.ptp(parallel_targets(3.8)[0])
gap_42 = np.ptp(parallel_targets(4.2)[0])
split, current_ratio = parallel_targets(5.0)
odds = split / (1 - split)
assert gap_38 < 1e-5 and gap_42 > 0.05 and np.ptp(split) > 0.1
assert abs(current_ratio / (odds[0] / odds[1]) - 1) < 1e-4

# Critical conductance for unequal steady pressures.
slope = lambda p: (getter(p * 1.0001) - getter(p * 0.9999)) / (2e-4 * p)
best = int(np.argmin([slope(p) for p in grid]))
steepest = minimize_scalar(slope, bounds=(grid[best - 1], grid[best + 1]),
                           method="bounded")
c_critical = (-steepest.fun - PUMP) / 2
assert c_critical > 0

c_below = 0.9 * c_critical
level_function = lambda p: (PUMP + 2 * c_below) * p + getter(p)
falling = np.where(np.diff(level_function(grid)) < 0)[0]
p_top, p_bottom = grid[falling[0]], grid[falling[-1] + 1]
level = (level_function(p_top) + level_function(p_bottom)) / 2
pair = np.array([brentq(lambda p: level_function(p) - level, 1e-4, p_top, xtol=1e-14),
                 brentq(lambda p: level_function(p) - level, p_bottom, 10, xtol=1e-14)])
pair_flow = np.sum(PUMP * pair + getter(pair))
pair_state = np.concatenate([*steady(pair), pair])
pair_rates = lambda y: rates(y, np.full(2, pair_flow / 2), EQUAL_AREAS, c_below)
assert np.max(np.abs(pair_rates(pair_state))) < 1e-7
pair_growth = np.linalg.eigvals(jacobian(pair_rates, pair_state)).real.max()

mixed = np.concatenate([*steady(np.array([p_low, p_high])), [p_low, p_high]])
for flow in (5.2, 6.0, 7.0):
    end = settle(mixed, np.full(2, flow / 2), 1.1 * c_critical)
    assert abs(end[4] / end[5] - 1) < 1e-4 and abs(end[0] - end[1]) < 1e-5

# Weakly connected zones can keep a mixed state.
weak = settle(mixed, EQUAL_INLETS, 5 * LPS)
assert abs(weak[0] - weak[1]) > 0.1
assert np.linalg.eigvals(jacobian(
    lambda y: rates(y, EQUAL_INLETS, EQUAL_AREAS, 5 * LPS), weak)).real.max() < 0
lower, upper = 5 * LPS, c_critical
for _ in range(11):
    trial_c = (lower + upper) / 2
    end = settle(mixed, EQUAL_INLETS, trial_c)
    if abs(end[0] - end[1]) > 1e-3:
        lower = trial_c
    else:
        upper = trial_c
survival = (lower + upper) / 2
assert survival < c_critical

# Gas transport in the chamber: hard-sphere diffusion in series with effusion.
ARGON, GAP_AREA, GAP_LENGTH, DIAMETER = 3.0, 1000.0, 30.0, 0.35e-9
reduced = const.atomic_mass * 31.998 * 39.948 / (31.998 + 39.948)
diffusion = (3 / 8 * np.sqrt(KT / (2 * np.pi * reduced))
             / (ARGON * MTORR / KT * DIAMETER**2)) * 1e4
c_diffusion = diffusion * GAP_AREA / GAP_LENGTH / 1000
c_effusion = PHI * GAP_AREA / SCCM / LPS
c_chamber = 1 / (1 / c_diffusion + 1 / c_effusion)
both_low = np.concatenate([np.repeat(steady(p_low), 2), [p_low, p_low]])
uneven = []
for fraction in (0.55, 1.0):
    inlets = FLOW * np.array([fraction, 1 - fraction])
    end = settle(both_low, inlets, c_chamber * LPS)
    left = ((PUMP + 2 * c_chamber * LPS) * (end[4] - end[5])
            + getter(end[4]) - getter(end[5]))
    assert abs(left - (inlets[0] - inlets[1])) < 1e-3
    uneven.append((fraction, end))

# Direct implantation, with the O2 ion fraction taken as p divided by argon pressure.
implant_ratio = ION / (ARGON * ALPHA * PHI)
boosted = ALPHA * PHI * p_low * (1 + implant_ratio)
implant_coverage = boosted / (boosted + ION * YC)
DEPTH_NM = 1.5
reservoir = SITES**1.5 * DEPTH_NM * 1e-7 / SITES

print(f"Ion current density {J_MA:.0f} mA/cm2; yields metal {YM}, oxide {YC}")
print(f"Sticking {ALPHA}; sites {SITES:.1e} /cm2; gas {TEMP:.0f} K")
print(f"Areas per target: target {AREA_T:.0f}, collector {AREA_C:.0f} cm2")
print(f"Per target: pumping {PUMP_LPS:.0f} L/s, volume {VOLUME_L:.0f} L")
print(f"Ion flux {ION:.3e} /(cm2 s)")
print(f"O2 flux per pressure {PHI:.3e} /(cm2 s mTorr)")
print(f"1 L/s equals {LPS:.5f} sccm/mTorr")
print(f"Pressure for target coverage 0.5: {p_half:.5f} mTorr")
print(f"Total O2 flow {FLOW:.1f} sccm")
for name, p in zip(("low", "middle", "high"), pressures):
    t, c = steady(p)
    decay = SITES / (ALPHA * PHI * p + ION * YC)
    print(f"State {name}: p {p:.5f} mTorr, target {t:.4f}, collector {c:.4f}")
    print(f"  uptake per target {getter(p):.4f} sccm; gap decay time {decay:.4f} s")
print(f"Random-start steady solutions found: {hits} of 100")
print(f"Largest target coverage gap among them: {largest_gap:.1e}")
print("Modulated flow: +/-40 %, period 0.5 s; collectors 1500, 600 cm2")
print(f"Gap 0.8 after 0.8 s: run {gap_run:.6f}, decay law {gap_law:.6f}")
print(f"Middle state: common-mode growth {growth:.4f} /s")
print(f"Middle state: difference-mode rate {difference_rate:.4f} /s")
t_low, t_high = steady(p_low)[0], steady(p_high)[0]
needed = t_high / (1 - t_high) / (t_low / (1 - t_low))
print(f"Current ratio needed for low/high mix at one p: {needed:.2f}")
print(f"Parallel supply, final gap: k=3.8 {gap_38:.1e}; k=4.2 {gap_42:.4f}")
print(f"Parallel supply, k=5: coverages {split[0]:.4f}, {split[1]:.4f}")
print(f"  current ratio (second/first) {current_ratio:.3f}")
print(f"Steepest uptake slope {steepest.fun:.3f} sccm/mTorr at {steepest.x:.5f} mTorr")
print(f"Critical conductance {c_critical / LPS:.2f} L/s")
print(f"At 0.9 critical: pressures {pair[0]:.5f}, {pair[1]:.5f} mTorr")
print(f"  total flow {pair_flow:.4f} sccm; largest growth rate {pair_growth:.4f} /s")
print(f"5 L/s link: pressures {weak[4]:.5f}, {weak[5]:.5f} mTorr")
print(f"  target coverages {weak[0]:.4f}, {weak[1]:.4f}")
print(f"Mixed start survives up to {survival / LPS:.2f} L/s at 6 sccm")
print(f"Chamber: argon {ARGON:.0f} mTorr, gap {GAP_AREA:.0f} cm2 by {GAP_LENGTH:.0f} cm")
print(f"Hard-sphere diameter {DIAMETER * 1e9:.2f} nm; diffusion {diffusion:.3e} cm2/s")
print(f"Conductance: diffusion {c_diffusion:.0f}, effusion {c_effusion:.0f} L/s")
print(f"Chamber conductance {c_chamber:.0f} L/s; over critical {c_chamber * LPS / c_critical:.2f}")
for fraction, end in uneven:
    print(f"Inlet {100 * fraction:.0f} % at target 1: p {end[4]:.5f}, {end[5]:.5f} mTorr")
    print(f"  target coverages {end[0]:.4f}, {end[1]:.4f}")
print(f"Direct implantation / chemisorption: {implant_ratio:.3f}")
print(f"Low-state coverage with implantation, same p: {implant_coverage:.4f}")
print(f"Subsurface sites in {DEPTH_NM} nm / surface sites: {reservoir:.2f}")
print("no test failed")
```

Running it gives:

```
Ion current density 10 mA/cm2; yields metal 0.7, oxide 0.05
Sticking 0.3; sites 8.0e+14 /cm2; gas 300 K
Areas per target: target 100, collector 1500 cm2
Per target: pumping 50 L/s, volume 25 L
Ion flux 6.242e+16 /(cm2 s)
O2 flux per pressure 3.585e+17 /(cm2 s mTorr)
1 L/s equals 0.07188 sccm/mTorr
Pressure for target coverage 0.5: 0.02901 mTorr
Total O2 flow 6.0 sccm
State low: p 0.01324 mTorr, target 0.3133, collector 0.4268
  uptake per target 2.9524 sccm; gap decay time 0.1760 s
State middle: p 0.09337 mTorr, target 0.7629, collector 0.9366
  uptake per target 2.6644 sccm; gap decay time 0.0608 s
State high: p 0.50473 mTorr, target 0.9456, collector 0.9971
  uptake per target 1.1860 sccm; gap decay time 0.0139 s
Random-start steady solutions found: 100 of 100
Largest target coverage gap among them: 1.8e-13
Modulated flow: +/-40 %, period 0.5 s; collectors 1500, 600 cm2
Gap 0.8 after 0.8 s: run 0.002038, decay law 0.002038
Middle state: common-mode growth 1.8440 /s
Middle state: difference-mode rate -16.4546 /s
Current ratio needed for low/high mix at one p: 38.13
Parallel supply, final gap: k=3.8 7.0e-13; k=4.2 0.3265
Parallel supply, k=5: coverages 0.8883, 0.3479
  current ratio (second/first) 14.912
Steepest uptake slope -18.010 sccm/mTorr at 0.05628 mTorr
Critical conductance 100.27 L/s
At 0.9 critical: pressures 0.03903, 0.08446 mTorr
  total flow 6.7738 sccm; largest growth rate 1.1144 /s
5 L/s link: pressures 0.01482, 0.44471 mTorr
  target coverages 0.3381, 0.9388
Mixed start survives up to 38.28 L/s at 6 sccm
Chamber: argon 3 mTorr, gap 1000 cm2 by 30 cm
Hard-sphere diameter 0.35 nm; diffusion 4.739e+04 cm2/s
Conductance: diffusion 1580, effusion 11138 L/s
Chamber conductance 1383 L/s; over critical 13.80
Inlet 55 % at target 1: p 0.01428, 0.01231 mTorr
  target coverages 0.3298, 0.2979
Inlet 100 % at target 1: p 0.03121, 0.00823 mTorr
  target coverages 0.5182, 0.2209
Direct implantation / chemisorption: 0.193
Low-state coverage with implantation, same p: 0.3525
Subsurface sites in 1.5 nm / surface sites: 4.24
no test failed
```
